# Why a high-permittivity gate insulator can leak more than SiO2

## Result

Compare two insulators at equal capacitance per area and equal voltage $V$. Subscript $o$ denotes an SiO2-like reference and $h$ a high-permittivity layer. Each has relative permittivity $\epsilon$, thickness $t$, tunnelling mass $m$ and barrier height $\phi$ above the emitter Fermi level, with $\phi_h<\phi_o$. Let $S$ be the WKB exponent at the Fermi level, so that the transmission varies mainly as $e^{-S}$. The ratio $R=S_h/S_o$ falls from

$$R_0=\frac{\epsilon_h}{\epsilon_o}\left(\frac{m_h\phi_h}{m_o\phi_o}\right)^{1/2}\quad(V\to0)$$

to

$$R_\infty=\frac{\epsilon_h}{\epsilon_o}\left(\frac{m_h}{m_o}\right)^{1/2}\left(\frac{\phi_h}{\phi_o}\right)^{3/2}\quad(eV\ge\phi_o).$$

The permittivity makes the layer thicker and suppresses tunnelling. A lower offset and a lighter mass work against it, and the offset counts for more as the voltage rises. When $R<1$ the high-permittivity layer leaks more, to exponential accuracy. Heat adds a second route, through and over the top of a low barrier, which extra thickness suppresses much less.

The model has a uniform field, one parabolic band in each insulator, no traps and no scattering. Image forces, quantized accumulation layers, hole currents and breakdown are left out. Gaussian units are used, with $e>0$; $\phi$ is an energy and $eV$ is the potential-energy drop for an electron crossing the layer.

## What equal capacitance fixes

The capacitance per area is $C=\epsilon/(4\pi t)$. Setting $C_h=C_o$ gives

$$t_h=\frac{\epsilon_h}{\epsilon_o}\,t_o .$$

At equal $V$ the gate charge $CV$ is also equal, so the two gates control the same channel charge. The field $F=V/t$ is weaker in the high-permittivity layer by the factor $\epsilon_o/\epsilon_h$, but the total voltage drop is the same. Both barriers are therefore tilted by the same energy $eV$, which is a larger fraction of the lower one.

A wide-gap semiconductor makes a low offset likely. If its gap lies inside that of the insulator, the conduction-band and valence-band offsets add up to the difference of the two gaps. A wider semiconductor gap leaves less to share.

## The exponent of one layer

An electron at the Fermi level meets the barrier $\phi-eVx/t$, with $x$ measured from the emitter. Where this is positive, the wave decays at the rate $\kappa=[2m(\phi-eVx/t)]^{1/2}/\hbar$. The probability is the square of the amplitude, which gives the factor 2 in

$$S=\frac{2\sqrt{2m}}{\hbar}\int_0^{x_1}\left(\phi-\frac{eVx}{t}\right)^{1/2}dx .$$

The forbidden region ends at $x_1=t$ if $eV<\phi$, and at $x_1=t\phi/(eV)$ otherwise. Substitute $y=\phi-eVx/t$, so that $dx=-(t/eV)\,dy$; the minus sign reverses the limits. For $eV<\phi$,

$$S=\frac{2t\sqrt{2m}}{\hbar eV}\int_{\phi-eV}^{\phi}y^{1/2}dy=\frac{4t\sqrt{2m}}{3\hbar eV}\left[\phi^{3/2}-(\phi-eV)^{3/2}\right].$$

For $eV\ge\phi$ the lower limit is zero and the second term is absent: the barrier has become a triangle. With $v=eV/\phi$, both cases read

$$S=\frac{2t\sqrt{2m\phi}}{\hbar}\,g(v),$$

$$g=\frac{2}{3v}\left[1-(1-v)^{3/2}\right]\ (v<1),\qquad g=\frac{2}{3v}\ (v\ge1).$$

For small $v$, $(1-v)^{3/2}\approx1-3v/2$, so $g\to1$: the barrier is a rectangle and $S\propto t\sqrt{m\phi}$. For a triangle $g\propto\phi/V$, so $S\propto t\sqrt m\,\phi^{3/2}/V$. The extra power of $\phi$ has a geometrical origin: a low barrier has a smaller decay rate and, once triangular, also a shorter forbidden path.

## Weighing permittivity, offset and mass

Divide the exponents of the two layers and insert the thickness ratio:

$$R(V)=\frac{\epsilon_h}{\epsilon_o}\left(\frac{m_h}{m_o}\right)^{1/2}\left(\frac{\phi_h}{\phi_o}\right)^{1/2}\frac{g(eV/\phi_h)}{g(eV/\phi_o)} .$$

The three properties enter as separate factors, so their logarithms add, in any order. The first factor exceeds one, and a lighter mass makes the second smaller than one. Neither depends on voltage. The offset factor does.

At low voltage both $g$ tend to one, which gives $R_0$. When both barriers are triangular, the ratio of the $g$ is $\phi_h/\phi_o$, which gives $R_\infty=R_0\phi_h/\phi_o$. It remains to show that $R$ falls steadily between these limits.

For $v<1$ put $u=\sqrt{1-v}$. Then $vg=\tfrac23(1-u^3)$, and differentiating $\tfrac23[1-(1-v)^{3/2}]$ gives $d(vg)/dv=u$. Hence $v\,g'=u-g$, and

$$p(v)\equiv-\frac{d\ln g}{d\ln v}=1-\frac ug .$$

Since $v=1-u^2=(1-u)(1+u)$ and $1-u^3=(1-u)(1+u+u^2)$,

$$g=\frac{2(1+u+u^2)}{3(1+u)},$$

$$p=1-\frac32\,\frac{u+u^2}{1+u+u^2}=1-\frac32\left[1-\frac1{1+u+u^2}\right].$$

As $v$ rises from 0 to 1, $u$ falls from 1 to 0, and $p$ rises from 0 to 1. For $v\ge1$, $g\propto1/v$ and $p=1$. Therefore

$$\frac{d\ln R}{d\ln V}=p\!\left(\frac{eV}{\phi_o}\right)-p\!\left(\frac{eV}{\phi_h}\right)<0\qquad(0<eV<\phi_o),$$

because the lower barrier has the larger $v$. From $eV=\phi_o$ onward both terms are one and $R$ is constant.

Three cases follow. If $R_0<1$, the high-permittivity layer has the smaller exponent at every voltage. If $R_\infty>1$, it has the larger exponent at every voltage. If $R_\infty<1<R_0$, there is one crossover voltage $V^*$, above which it leaks more.

When the crossover lies in $\phi_h\le eV^*<\phi_o$, the low barrier is already triangular and the reference is not. Equating their exponents and cancelling $4\sqrt2/(3\hbar eV^*)$ gives

$$t_h\sqrt{m_h}\,\phi_h^{3/2}=t_o\sqrt{m_o}\left[\phi_o^{3/2}-(\phi_o-eV^*)^{3/2}\right].$$

Division by $t_o\sqrt{m_o}\,\phi_o^{3/2}$ turns the left side into $R_\infty$:

$$R_\infty=1-\left(1-\frac{eV^*}{\phi_o}\right)^{3/2},\qquad eV^*=\phi_o\left[1-(1-R_\infty)^{2/3}\right].$$

If this expression gives less than $\phi_h$, both barriers are still trapezoids at the crossover, and $R(V^*)=1$ must be solved with the first form of $g$ for both.

## Three layers against one reference

The following are round model parameters, not data for named high-permittivity materials. Masses are in units of the free-electron mass $m_e$.

- Reference: $\epsilon=4$, $\phi=3.0$ eV, $m=0.50$, $t=2$ nm.
- Layer A: $\epsilon=20$, $\phi=1.0$ eV, $m=0.15$, $t=10$ nm.
- Layer B: $\epsilon=20$, $\phi=1.5$ eV, $m=0.20$, $t=10$ nm.
- Layer C: $\epsilon=10$, $\phi=0.5$ eV, $m=0.20$, $t=5$ nm.

All have the capacitance $1.77\ \mu\mathrm{F/cm^2}$. For layer A,

$$R_0=5\sqrt{\frac{0.15\times1.0}{0.50\times3.0}}=1.58,\qquad R_\infty=\frac{1.58}{3}=0.527 .$$

It belongs to the crossover case, with

$$eV^*=3.0\left[1-(0.473)^{2/3}\right]\ \mathrm{eV}=1.18\ \mathrm{eV}.$$

This lies between 1.0 and 3.0 eV, as the formula requires. Layer B has $R_\infty=1.12$ and so the larger exponent throughout. Layer C has $R_0=0.645$ and so the smaller exponent throughout, although its permittivity is 2.5 times that of the reference.

Changing the properties from those of the reference to those of A, one after another, shows their weights:

- At 0.5 V, $S$ goes from 24.0 to 120.1 with the permittivity and thickness, to 62.5 with the offset, and to 34.2 with the mass.
- At 2.0 V, $S$ goes from 20.3 to 101.3, then to 24.2, and then to 13.2.

In logarithms, the thickness contributes $\ln5=+1.61$ to $\ln R$ at both voltages, and the mass contributes $\tfrac12\ln0.3=-0.60$. The offset contributes $\ln(62.45/120.11)=-0.65$ at 0.5 V but $\ln(24.15/101.34)=-1.43$ at 2.0 V. The sums are $+0.35$ and $-0.43$. At 2.0 V the low offset cancels most of the benefit of a fivefold thickness, and the light mass tips the balance.

The same numbers show what permittivity would be needed. With the offset and mass of A, equality at low voltage requires $\epsilon_h=20/1.58\approx13$. At 2.0 V it requires $\epsilon_h=20\times20.27/13.23\approx31$, and at $eV\ge\phi_o$ it requires $\epsilon_h=20/0.527\approx38$. The last value is a limit of the model: 3 V across the 2 nm reference is a field of 15 MV/cm, at or beyond the breakdown of real SiO2. The 2.0 V case, at 10 MV/cm, is already close to it. A layer that leaks less than the reference at a low insulator voltage can thus leak more at a higher one.

## From the exponent to a current

The exponent leaves out wave reflection at the interfaces and the spread of electron energies. To include them, let both electrodes have mass $m_s=0.20\,m_e$ and Fermi energy $\mu=0.10$ eV. Let $E$ be the energy of motion normal to the layer, measured from the emitter Fermi level. The transmission is assumed to depend on $E$ alone; this neglects the change of transverse kinetic energy caused by the different masses. Keeping it lowers the 300 K currents of A by about 20% and raises those of the reference by somewhat over 10%. It moves the current-crossover voltages found below up by about 0.02 V and the equal-current temperature up by about 10 K.

Inside the insulator the wave obeys

$$\psi''=\frac{2m}{\hbar^2}(\phi-E-eFx)\psi .$$

With $\ell=(\hbar^2/2meF)^{1/3}$ and $z=(\phi-E-eFx)/(eF\ell)$, one has $dz/dx=-1/\ell$. The equation becomes $d^2\psi/dz^2=z\psi$, which is solved by the Airy functions $\mathrm{Ai}(z)$ and $\mathrm{Bi}(z)$. Continuity of $\psi$ and $\psi'/m$ conserves the particle current at each interface.

Take an outgoing wave of unit amplitude in the collector. This sets $\psi(t)=1$ and $\psi'(t)=ik_2m/m_s$, which fix the two Airy coefficients. In the emitter the wave is $ae^{ik_1x}+be^{-ik_1x}$, so matching at $x=0$ gives

$$a+b=\psi(0),\qquad ik_1(a-b)=\frac{m_s}{m}\psi'(0).$$

Divide the second equation by $ik_1$, add the first and halve the sum:

$$a=\frac12\left[\psi(0)+\frac{m_s\psi'(0)}{ik_1m}\right],\qquad \mathcal T=\frac{k_2}{k_1|a|^2}.$$

Here $\hbar k_1=\sqrt{2m_s(E+\mu)}$ and $\hbar k_2=\sqrt{2m_s(E+\mu+eV)}$. The factor $k_2/k_1$ is the ratio of electrode velocities, since transmission compares currents.

The current density, counting two spins, is

$$J=2e\int\frac{d^3k}{(2\pi)^3}\,v\,\mathcal T\,(f_{\rm em}-f_{\rm col}),$$

where $v$ is the normal velocity and the Fermi levels of emitter and collector are 0 and $-eV$. For normal motion $v\,dk=dE/\hbar$. For transverse motion $d^2k_\perp=(2\pi m_s/\hbar^2)\,dE_\perp$. The transverse integral of the emitter occupation is

$$\int_0^\infty\frac{dE_\perp}{1+e^{(E+E_\perp)/k_BT}}=k_BT\ln(1+e^{-E/k_BT}).$$

The collector term has $E+eV$ in place of $E$. The constants combine as $2e(2\pi)/(8\pi^3)=e/(2\pi^2)$, so

$$J=\frac{em_sk_BT}{2\pi^2\hbar^3}\int_{-\mu}^{\infty}\mathcal T(E)\ln\frac{1+e^{-E/k_BT}}{1+e^{-(E+eV)/k_BT}}\,dE .$$

Evaluating this integral with the trapezoidal rule at 300 K gives, in $\mathrm{A/cm^2}$:

- 0.5 V: reference $8.0\times10^{-4}$, A $4.2\times10^{-8}$, B $1.1\times10^{-15}$, C $3.4\times10^{2}$.
- 2.0 V: reference $2.7\times10^{-2}$, A $15.5$, B $8.6\times10^{-6}$, C $9.5\times10^{5}$.

Layer A leaks about 19,000 times less than the reference at 0.5 V and about 570 times more at 2.0 V. The exponents alone would give $e^{34.20-24.02}\approx26{,}000$ and $e^{20.27-13.23}\approx1100$. They account for the reversal and its rough size; the remaining factors of order one or two come from reflection and energy spread. For C at 2.0 V the exponent is just 2.7, so the barrier hardly confines electrons, and the ideal current is no prediction for a working device.

## Where the current crossover moves

Write $\mathcal T=Pe^{-S}$, where $P$ collects the reflection factors. Equal transmission at the Fermi level requires $S_h-S_o=\ln(P_h/P_o)$, not zero. A numerical root search for layer A gives 1.26 V instead of the WKB value 1.18 V. The shift is upward, so the reference has the larger prefactor here. Both exponents grow in proportion to thickness while the prefactors stay of order one, so the shift tends to shrink in thicker layers. It does not shrink steadily, because the prefactor of A also varies with thickness. With both thicknesses multiplied by four, the crossing is at 1.20 V.

The energy spread shifts the current crossover further. Near the Fermi level the exponent changes with energy at the rate $c=\partial S/\partial\phi$, since raising $E$ is equivalent to lowering $\phi$. For a triangular barrier $S\propto\phi^{3/2}$, so $c=3S/(2\phi)$. At $V^*$, scaling the 2.0 V exponent of A as $1/V$ gives $S=13.23\times2.0/1.18=22.4$ and $c\approx34\ \mathrm{eV}^{-1}$. For the reference, differentiating the trapezoid formula gives

$$\frac cS=\frac32\,\frac{\phi^{1/2}-(\phi-eV)^{1/2}}{\phi^{3/2}-(\phi-eV)^{3/2}}\approx0.21\ \mathrm{eV}^{-1},$$

and $c\approx4.7\ \mathrm{eV}^{-1}$, because $S_o=S_h$ at this voltage.

In the cold, electrons below the Fermi level carry the current. In A the factor $e^{-S}$ falls by a factor of $e$ for each $1/c=0.03$ eV below the Fermi level, while in the reference it keeps more than half its value over the whole 0.10 eV Fermi energy. This favours the reference as the leakier layer and raises the current crossover to 1.32 V at 77 K. At 300 K, $1/k_BT=38.7\ \mathrm{eV}^{-1}$ is close to the $c$ of A. The growth of transmission above the Fermi level then nearly offsets the thermal loss of electrons, and A gains more from heat than the reference does. The crossover falls back to 1.20 V. Its closeness to the WKB value results from opposing shifts.

## The contribution of heat

Even at 0.5 V, where A has the larger exponent, heating can reverse the order. The currents become equal at 468 K. At 600 K they are $0.18\ \mathrm{A/cm^2}$ for A and $1.7\times10^{-3}\ \mathrm{A/cm^2}$ for the reference.

One part of this current passes over the barrier. For $E>\phi\gg k_BT$, $eV\gg k_BT$ and full transmission, the logarithm reduces to $e^{-E/k_BT}$. Its integral from $\phi$ upward is $k_BT\,e^{-\phi/k_BT}$, so

$$J_{\rm th}=\frac{em_s(k_BT)^2}{2\pi^2\hbar^3}e^{-\phi/k_BT}.$$

No thickness appears. For A at 600 K this gives $0.034\ \mathrm{A/cm^2}$; the computed transmission lowers it to 0.022. Doubling the thickness at fixed voltage multiplies this part by 0.94, a weak dependence left by quantum reflection.

Yet 0.022 is just 12% of the total 0.18. Most of the hot current, about three quarters of the total, tunnels through the barrier within 0.2 eV below its top. To see why, consider an electron at depth $\delta=\phi-E$, with $\delta<eV$. It crosses a triangular tip with exponent $\alpha\delta^{3/2}$, where $\alpha=4t\sqrt{2m}/(3\hbar eV)$. Relative to emission at the top, thermal occupation gains $e^{\delta/k_BT}$. The net exponent $\delta/k_BT-\alpha\delta^{3/2}$ is largest when

$$\frac1{k_BT}=\frac32\alpha\delta^{1/2},\qquad \delta_m=\left(\frac{2}{3\alpha k_BT}\right)^2 .$$

For A, $\phi=1$ eV makes $\alpha$ numerically equal to $S$ in the triangular case: $13.2\ \mathrm{eV}^{-3/2}$ at 2.0 V, hence $52.9\ \mathrm{eV}^{-3/2}$ at 0.5 V. With $k_BT=0.0517$ eV, $\delta_m\approx0.06$ eV. The tunnelling exponent there is $\alpha\delta_m^{3/2}=2\delta_m/(3k_BT)\approx0.8$. This is too small for WKB to be accurate, and the computed current peaks deeper, about 0.15 eV below the top. The estimate still shows that a band of energies below the top is both populated and crossed with little suppression. The division between "over" and "just below" belongs to the sharp-edged model barrier. Against a metallic emitter, the image force lowers the top by $(e^3F/\epsilon_i)^{1/2}\approx0.13$ eV at this field of 0.5 MV/cm for an optical permittivity $\epsilon_i\approx4$, which is comparable to the depth of the band. The share passing over the lowered top then rises to more than a third and the total current grows about threefold, while the weak response to thickness described next hardly changes.

Doubling the thickness doubles $\alpha$ and reduces $\delta_m$ fourfold. The band narrows, and the total current of A falls to 0.33 of its value. The same doubling multiplies the reference current by $4.5\times10^{-11}$, close to $e^{-24.0}=3.8\times10^{-11}$. For the reference, $\phi/k_BT=58$ far exceeds $S=24$, so tunnelling near the Fermi level still carries its current at 600 K.

Thickness therefore protects against heat much less than against cold tunnelling. At fixed voltage $S$ grows in proportion to $t$, whereas $\phi/k_BT$ does not change. The change is gradual: as $\phi/k_BT$ falls well below $S$, extra thickness gains less and less, and a higher offset, which enters through $e^{-\phi/k_BT}$, becomes the effective remedy within this model.

Real films may leak more than these ideal barriers. Traps offer shorter tunnelling steps, and image forces lower the barrier top; scattering can reduce the current that crosses a thick layer above its barrier. A measured excess over the reference is therefore not by itself proof of a low offset. The comparison made here shows that a perfect high-permittivity film can already leak more at the same capacitance.
